# Electrode density of states and the rate of outer-sphere electron transfer

**Q.** I want a faster outer-sphere reaction, so I am looking for an electrode with twice the density of states at the Fermi level. The golden rule makes the rate proportional to that density. Surely the rate doubles?

**A.** What are you holding fixed, and how do you double the density?

**Q.** The same redox ion at the same distance, in the same liquid, at its equilibrium potential. As for the doubling, I could just make the electrode twice as thick.

**A.** Thickness will not do it. Let the ion's level couple to each metal state with energy $V$, and let there be $\rho$ states per unit energy. With the level at the energy zero and the metal amplitudes initially zero, eliminating them gives for its amplitude

$$\dot c(t)=-\frac{1}{\hbar^2}\int_0^t\sum_m V^2e^{-i\varepsilon_m(t-t')/\hbar}c(t')\,dt'.$$

For a broad, even band the sum is $V^2\rho\int e^{-i\varepsilon s/\hbar}d\varepsilon=2\pi\hbar V^2\rho\,\delta(s)$, where $s=t-t'$. The time integral ends at the peak and takes half of it, so $\dot c=-(\pi V^2\rho/\hbar)c$. The probability $|c|^2$ decays at twice this rate:

$$\frac{\Gamma}{\hbar}=\frac{2\pi V^2\rho}{\hbar}.$$

In a thicker metal there are twice as many states, but each is normalized over twice the length. Its weight at the surface, and hence $V^2$, is halved. In a test with a level at the end of a chain, doubling the chain length changed the decay rate by a factor 1.0000. Doubling the number of states in a band at fixed $V$ changed it by 2.007. The cancellation holds once the metal is thick enough to be bulk-like. In a film of a few layers, standing waves across the film change the density at the surface: for a simple cubic tight-binding slab, at three Fermi levels tried, going from one layer to two changed it by factors from 0.58 to 1.05, from 8 to 16 layers by 0.88 to 1.20, and from 32 to 64 layers by less than 4%. None of these is a doubling.

**Q.** Then I double $\rho$ at fixed $V$, by choice of material. $\Gamma$ doubles, and so does the rate.

**A.** $\Gamma/\hbar$ is the exchange rate when the level stands opposite suitable metal states. The solvent must bring it there first. Take one classical solvent coordinate $x$ with free energies

$$U_O=\lambda x^2,\qquad U_R=\lambda(1-x)^2$$

for the oxidized and reduced ion. Here $\lambda$ is the reorganization energy, and the equal minima express the equilibrium potential. Measured from the Fermi level, the ion's level lies at $h=U_R-U_O=\lambda(1-2x)$. An electron enters at rate $(\Gamma/\hbar)f$ and leaves at $(\Gamma/\hbar)(1-f)$, with $f=1/(1+e^{\beta h})$ and $\beta=1/kT$. This needs $\Gamma\ll kT$, so that the level is sharp on the thermal scale. I treat one spin state and keep $V$ independent of $x$.

Let the solvent be overdamped, with relaxation time $\tau$. In either well the mean displacement decays at rate $2\lambda\beta D$, which must equal $1/\tau$, so $D=kT/(2\lambda\tau)$. The populations obey

$$\partial_tp_O=D\,\partial_x(\partial_x+\beta U_O')p_O-r,\qquad \partial_tp_R=D\,\partial_x(\partial_x+\beta U_R')p_R+r,$$

$$r=\frac{\Gamma}{\hbar}\left[f\,p_O-(1-f)\,p_R\right].$$

**Q.** Where is my golden-rule rate in this?

**A.** It is the limit in which the solvent keeps the O well in equilibrium. Put $b=\lambda/kT$ and $u=b(x-\tfrac12)$. Then

$$\beta U_O=\frac b4+u+\frac{u^2}{b},\qquad \beta U_R=\frac b4-u+\frac{u^2}{b},\qquad f=\frac{e^u}{2\cosh u}.$$

The normalized equilibrium distribution in the O well is $e^{-\beta U_O}/Z$ with $Z=\sqrt{\pi/b}$. The product

$$w=f\,e^{-\beta U_O}=\frac{e^{-b/4-u^2/b}}{2\cosh u}$$

is concentrated within $|u|$ of order one. For $b\gg1$ we may drop $u^2/b$ there. With $dx=du/b$ and $\int du/(2\cosh u)=\pi/2$,

$$k_{NA}=\frac{\Gamma}{\hbar Z}\int w\,dx\simeq\frac{\Gamma}{\hbar}\sqrt{\frac{b}{\pi}}\,\frac{\pi}{2b}\,e^{-b/4}=\frac{\Gamma}{2\hbar}\sqrt{\frac{\pi}{b}}\;e^{-b/4}.$$

This nonadiabatic rate is proportional to $\rho$, as you say.

**Q.** And if the electron exchanges faster than the solvent moves?

**A.** Then the charge is in local equilibrium at each $x$: $p_O=(1-f)p$ and $p_R=fp$. Adding the two diffusion equations cancels $r$. The mean slope is $(1-f)U_O'+fU_R'$, which is the derivative of

$$F=-kT\ln\left(e^{-\beta U_O}+e^{-\beta U_R}\right),$$

because $f=e^{-\beta U_R}/(e^{-\beta U_O}+e^{-\beta U_R})$. The steady current is therefore

$$J=-D\,e^{-\beta F}\frac{d}{dx}\left(e^{\beta F}p\right).$$

Let $e^{\beta F}p$ be 1 in the O well and 0 in the R well. Dividing by $De^{-\beta F}$ and integrating between the wells gives $J\int_0^1e^{\beta F}dx=D$. The O population is $Z$, and near the top $e^{\beta F}\simeq e^{b/4}/(2\cosh u)$, so

$$k_{SC}=\frac{J}{Z}\simeq\frac{1}{2b\tau}\sqrt{\frac b\pi}\;\frac{2b}{\pi}e^{-b/4}=\frac{1}{\pi\tau}\sqrt{\frac b\pi}\;e^{-b/4}.$$

This is the solvent-controlled rate. Neither $V$ nor $\rho$ appears. Once an electron exchanges many times during each visit to the crossing region, still more exchanges do not carry the solvent across sooner.

**Q.** Those are two limits. You could join them with any smooth curve you like.

**A.** The equations restrict the curve. In a steady state write $p_j=a_je^{-\beta U_j}$. Since $f/(1-f)=e^{-\beta h}$, we have $(1-f)e^{-\beta U_R}=fe^{-\beta U_O}=w$, and the currents become

$$J_j=-De^{-\beta U_j}a_j',\qquad r=\frac{\Gamma}{\hbar}w\,(a_O-a_R).$$

These are Ohm's laws for a ladder. Its rails are diffusion on the two curves, its rungs are electron exchange, and $a_j$ is the voltage. Send unit current from the O well to the R well, so that $J_O+J_R=1$ and $r=J_R'=-J_O'$. The dissipation is

$$W=\int\frac{e^{\beta U_O}J_O^2+e^{\beta U_R}J_R^2}{D}\,dx+\int\frac{\hbar r^2}{\Gamma w}\,dx.$$

For the true current $W$ equals the resistance, and $1/k=ZW$ when the barrier is high.

The true current also minimizes $W$. Add to it a change $\delta_O,\delta_R,\delta_r$ that carries no net current, with $\delta_O'=-\delta_r$ and $\delta_R'=\delta_r$. By Ohm's laws, half the cross term is

$$-\int(a_O'\delta_O+a_R'\delta_R)\,dx+\int(a_O-a_R)\delta_r\,dx.$$

Integrating the first part by parts, with no change of current at the ends, turns it into $\int(a_O\delta_O'+a_R\delta_R')dx=-\int(a_O-a_R)\delta_rdx$. The sum vanishes, and only the positive square of the change remains.

Now minimize the two parts of $W$ separately.

- **Rails.** At each $x$ the current divides as $J_O=1-f$, $J_R=f$. The minimum is $\int e^{\beta F}dx/D=1/(Zk_{SC})$.
- **Rungs.** With $\int r\,dx=1$, the best choice is $r\propto w$. The minimum is $\hbar/(\Gamma\int w\,dx)=1/(Zk_{NA})$.

One current must serve both parts, so their sum cannot be below the sum of the separate minima:

$$\frac1k\ge\frac1{k_{NA}}+\frac1{k_{SC}}.$$

The series interpolation is thus an upper bound on the rate in this model.

**Q.** An upper bound could still be far too high.

**A.** Any trial current gives a bound from the other side. Use first the current that is best for the rails. Then $r=f'=b/(2\cosh^2u)$, and relative to the best rung resistance its cost is

$$\int w\,dx\int\frac{(f')^2}{w}\,dx\simeq\frac{\pi}{2b}\cdot\frac b2\int\frac{du}{\cosh^3u}=\frac{\pi}{2b}\cdot\frac{\pi b}{4}=\frac{\pi^2}{8}.$$

Next use the current that is best for the rungs. Its density in $u$ is $1/(\pi\cosh u)$, so $J_R=G=(2/\pi)\arctan e^u$ and $J_O=1-G(u)=G(-u)$. The two rails cost the same by symmetry. Relative to the best rail value, in which the integral over $u$ is $\pi/2$, the cost is

$$\frac2\pi\cdot2\int G^2e^{-u}du=\frac{16}{\pi^3}\int_0^\infty\frac{\arctan^2t}{t^2}\,dt,\qquad t=e^u.$$

Integrate by parts, then set $t=\tan\theta$, and integrate by parts again:

$$\int_0^\infty\frac{\arctan^2t}{t^2}dt=2\int_0^{\pi/2}\theta\cot\theta\,d\theta=-2\int_0^{\pi/2}\ln\sin\theta\,d\theta=\pi\ln2.$$

The ratio is $16\ln2/\pi^2\simeq1.124$. For $b\gg1$, then,

$$\frac1k\le\frac1{k_{SC}}+\frac{1.234}{k_{NA}},\qquad \frac1k\le\frac1{k_{NA}}+\frac{1.124}{k_{SC}}.$$

The smaller right-hand side exceeds the interpolation most when $0.234/k_{NA}=0.124/k_{SC}$. The excess is then $0.234\times0.124/(0.234+0.124)\simeq0.08$ of the interpolated $1/k$.

**Q.** So what does doubling $\rho$ do?

**A.** Let $g=k_{NA}/k_{SC}$. The interpolation is $k=k_{SC}\,g/(1+g)$, and doubling $\rho$ at fixed $V$ doubles $g$:

$$\frac{k(2\rho)}{k(\rho)}=\frac{2(1+g)}{1+2g}=1+\frac1{1+2g},\qquad g\simeq\frac{\pi^2}{2b}\,\frac{\Gamma\tau}{\hbar}.$$

For $g\ll1$ the factor is 2. For $g\gg1$ it tends to 1. The full ladder also keeps it between these values: doubling $\Gamma$ halves the rung part of $W$ and leaves the rail part alone, so the minimum cannot rise, and it cannot fall by more than half.

Solvent friction has the complementary effect. If $\tau$ is doubled instead, $g$ doubles and $k_{SC}$ halves, so the rate changes by $(1+g)/(1+2g)$. It is almost unchanged at weak coupling and nearly halved at strong coupling.

**Q.** Give me a case with numbers, preferably one near my plating bath.

**A.** Take rough values for a metallocene-type probe at a gold-like electrode in a viscous choline chloride–ethylene glycol liquid: $\lambda=1$ eV, $\tau=100$ ps and $T=298.15$ K. Then $kT=25.69$ meV, $b=38.92$ and $\hbar/\tau=6.58$ µeV. The width at which $g=1$ is

$$\Gamma_*=\frac{2b}{\pi^2}\frac{\hbar}{\tau}=\frac{2\times38.92}{9.87}\times6.58\ \text{µeV}\simeq52\ \text{µeV}.$$

Integration without dropping $u^2/b$ gives 51.0 µeV, and $k_{SC}=6.2\times10^5\ \text{s}^{-1}$.

Let $\rho=0.3$ states/eV per atom for the one spin state treated, to be doubled to 0.6. This is an assumed value: gold has roughly this density with both spins counted. With half of it, every $g$ below is halved, and the doubling factor at $V=5$ meV is 1.52 instead of 1.35. With $\rho$ counted per atom, $V$ is the coupling to a metal state normalized to one atom: $N$ atoms have $N\rho$ states per unit energy, each with squared coupling $V^2/N$, and $N$ cancels in $\Gamma$. For $V=5$ meV,

$$\Gamma=2\pi(0.005)^2(0.3)\ \text{eV}=47.1\ \text{µeV},\qquad g=\frac{47.1}{51.0}=0.92.$$

The doubling factor is $2(1.92)/2.85=1.35$. The other couplings follow in the same way:

| $V$ (meV) | $g$ | $k$ (s⁻¹) | factor on doubling $\rho$ |
|---|---|---|---|
| 0.5 | 0.009 | $5.7\times10^3$ | 1.98 |
| 5 | 0.92 | $3.0\times10^5$ | 1.35 |
| 30 | 33 | $6.0\times10^5$ | 1.015 |

Solving the coupled diffusion equations numerically gives factors of 1.981, 1.350 and 1.017. At nine values of $g$ from 0.01 to 100, the numerical $1/k$ exceeded the interpolated one by at most 2.5%. The bounds at this $b$ allow 5.4%.

**Q.** Then at still stronger coupling the dependence is gone for good.

**A.** No. That would carry the model beyond $\Gamma\ll kT$. An amplitude decaying as $e^{-\Gamma t/2\hbar}$ belongs to a Lorentzian level of full width $\Gamma$, and broadening lowers the barrier. To see by how much, expand the Fermi function over its poles:

$$f=\frac12-2kT\sum_{m\ge0}\frac{h}{h^2+\omega_m^2},\qquad \omega_m=(2m+1)\pi kT.$$

Each term is the real part of $1/(h+i\omega_m)$. Averaging over a Lorentzian of half-width $\Gamma/2$ replaces $\omega_m$ by $\omega_m+\Gamma/2$, which gives the occupation $n(h)$. When exchange is fast the mean slope is $dF/dx=2\lambda(x-n)$. Since $dh=-2\lambda\,dx$, the barrier is

$$F(\tfrac12)-F(0)=\frac\lambda4-\int_0^\lambda n\,dh.$$

To first order, $n$ grows by $2\Gamma kT\sum_m h\omega_m/(h^2+\omega_m^2)^2$. Using $\int_0^\lambda h\,dh/(h^2+\omega^2)^2=\tfrac12[1/\omega^2-1/(\lambda^2+\omega^2)]$, the barrier drops by

$$\Delta=\Gamma kT\sum_{m\ge0}\frac{\lambda^2}{\omega_m(\omega_m^2+\lambda^2)}=0.603\,\Gamma$$

for our $\lambda$ and $T$.

**Q.** So a larger $\rho$ speeds the reaction again, now through the barrier.

**A.** Yes, and the two effects compete. For $\Gamma_*\ll\Gamma\ll kT$, doubling $\Gamma$ raises the rate by a fraction of roughly

$$\frac{\Gamma_*}{2\Gamma}+\frac{0.603\,\Gamma}{kT}.$$

The first term is $1/(2g)$, as the interpolation gives it; at large $g$ the true exchange resistance approaches that of the rail-optimal current, $1.18/k_{NA}$ at this $b$, so this term is low by up to that factor. The second comes from the additional barrier drop. Setting the derivative to zero gives

$$\Gamma=\sqrt{\frac{\Gamma_*kT}{2\times0.603}}=\sqrt{\frac{0.051\times25.69}{1.206}}\ \text{meV}\simeq1.0\ \text{meV},$$

and a rise of about 5%. Replacing $k_{SC}$ in the series interpolation by the rate over the broadened barrier gives a least factor of 1.044 near 1.1 meV; with the exchange resistance of the full ladder in place of $1/k_{NA}$ it is about 1.047 near 1.2 to 1.3 meV. The simple estimate is slightly high because it uses the drop at the top of the barrier; on its flanks, where the level lies at $\pm h$, the integral of the added occupation starts at $h$ instead of 0, so the drop is smaller.

For $V=30$ meV, $\Gamma=1.7$ meV, and broadening changes the factor from 1.015 to 1.047 (from 1.017 to 1.049 with the exchange resistance of the full ladder). Starting from $\Gamma=49$ meV, beyond $kT$, the same estimate gives 2.05. The dependence therefore disappears only approximately, within a window. The window is wide only if $\Gamma_*\ll kT$, which means a slow solvent.

**Q.** My ions are not tethered. They diffuse up to the metal.

**A.** Then some dependence comes from distance. Let $\Gamma$ fall as $e^{-\kappa z}$ from contact, where $g=g_0$, let the reactant concentration be uniform, and hold $\lambda$ the same at every distance. Since $dg=-\kappa g\,dz$,

$$k_{het}=\int_0^\infty\frac{k_{SC}\,g}{1+g}\,dz=\frac{k_{SC}}{\kappa}\int_0^{g_0}\frac{dg}{1+g}=\frac{k_{SC}}{\kappa}\ln(1+g_0).$$

With $\kappa=10\ \text{nm}^{-1}$ and $g_0=33.3$ this is $6.18\times10^5\times10^{-8}\times3.53\simeq0.022$ cm/s. Doubling $\rho$ multiplies it by $\ln(67.6)/\ln(34.3)=1.19$, or about 1.20 if broadening is included. At contact the rate rises by only about 5%, but the edge of the solvent-controlled zone moves out by $\ln2/\kappa=0.07$ nm.

A fixed $\lambda$ is a simplification, because the ion's image charge in the metal lowers $\lambda$ near the surface. Take the classical image term $-(e^2/8\pi\varepsilon_0)(1/\varepsilon_{op}-1/\varepsilon_s)/2d$ at distance $d$ from the image plane, with an assumed $1/\varepsilon_{op}-1/\varepsilon_s=0.43$ and $\lambda=1$ eV at contact, $d=0.5$ nm. Then $\lambda$ is about 0.13 eV larger 0.35 nm further out, $k_{het}$ falls to about 0.011 cm/s, and the doubling factor without broadening falls from 1.19 to between 1.12 and 1.13. Only the change with distance is taken from this formula: to supply the whole 1 eV it would need an ion radius of 0.24 nm, small for a metallocene.

This sum over distances treats an ion as still while its solvent crosses the barrier top. For an assumed reactant diffusivity of $3\times10^{-7}\ \text{cm}^2/\text{s}$, moving by $1/\kappa$ takes about 170 ps, against $\tau/b=2.6$ ps for the crossing region. Reaction takes $1/k_{SC}=1.6$ µs, long enough for diffusion to even out the concentration over distances of order $1/\kappa$. Supply from the bulk under a net current is a separate matter, not treated here.

**Q.** How far should I trust this for a real bath?

**A.** Trust the trend more than the last few percent. The parameters are rough, and the assumption most exposed is the single relaxation time: a real viscous liquid relaxes over a range of times. If the motion that matters at the barrier took 10 ps, the least doubling factor would be about 1.14. At 1 ps it would be about 1.4, with $\Gamma$ no longer very small beside $kT$, so that figure is an estimate. At 1 ps the motion over the barrier top is also no longer safely overdamped: the barrier frequency is $\sqrt{b/2-1}\simeq4.3$ times the well frequency, and Kramers' formula lowers $k_{SC}$ by 14% for an assumed well frequency of $10^{13}\ \text{s}^{-1}$ and by half for $3\times10^{12}\ \text{s}^{-1}$. Vibrations within the ion are left out, and I have not computed their effect.

Comparing two real metals also changes more than $\rho$. Their surface states can give a different $V$, and the potential at the ion can differ. A local shift of 5 mV, with the electrode potential held fixed, changes the one-way rate by $e^{5/(2\times25.69)}=1.10$. The half arises because a small offset $\delta$ between the wells changes the barrier to $(\lambda+\delta)^2/4\lambda\simeq\lambda/4+\delta/2$. That 10% exceeds the 5% left from doubling $\rho$ at $V=30$ meV.

**Q.** So before choosing an electrode by its density of states, I should estimate $g$.

**A.** Yes, and compare $\Gamma$ with $kT$. If $g\ll1$, $\Gamma\ll kT$ and $V$ really stays fixed, your factor of two is sound. If $g\gg1$ and $\Gamma\ll kT$, the solvent limits a tethered ion, and a faster liquid offers more than a denser band. The numerical output below gives the values for all three couplings.

## Computed values

```
lambda = 1.00 eV, T = 298.15 K, kT = 25.69 meV
lambda/kT = 38.92, barrier lambda/4 = 0.250 eV
tau = 100 ps, hbar/tau = 6.582 ueV
rho = 0.30 states/eV/atom, doubled to 0.60
decay ratio, states doubled at fixed V: 2.007
decay ratio, chain length doubled: 1.0000
k_SC = 6.178e+05 1/s (quadrature)
k_SC = 6.660e+05 1/s (closed form)
k_NA closed form / quadrature = 1.059
crossover Gamma (g=1) = 51.0 ueV (quadrature)
crossover Gamma (g=1) = 51.9 ueV (closed form)
bound constants here: rung 1.1798, rail 1.0763
large-barrier constants: rung 1.2337, rail 1.1237
largest allowed excess of 1/k = 5.4 %
largest excess found in scan = 2.5 %
V = 0.5 meV: Gamma = 0.471 ueV, g = 0.0092
  k_NA = 5.711e+03 1/s
  k interpolated = 5.659e+03 1/s
  k full diffusion = 5.655e+03 1/s
  doubling factor: formula 1.982, full 1.981
  doubling factor with broadening = 1.982
V = 5.0 meV: Gamma = 47.124 ueV, g = 0.9244
  k_NA = 5.711e+05 1/s
  k interpolated = 2.968e+05 1/s
  k full diffusion = 2.897e+05 1/s
  doubling factor: formula 1.351, full 1.350
  doubling factor with broadening = 1.352
V = 30.0 meV: Gamma = 1696.460 ueV, g = 33.2800
  k_NA = 2.056e+07 1/s
  k interpolated = 5.998e+05 1/s
  k full diffusion = 5.971e+05 1/s
  doubling factor: formula 1.015, full 1.017
  doubling factor with broadening = 1.047
kappa = 10.0 1/nm, zone shift ln2/kappa = 0.0693 nm
k_het formula = 0.0218 cm/s
k_het full diffusion = 0.0215 cm/s
k_het doubling factor: formula 1.192, full 1.194
barrier drop / Gamma = 0.603
barrier drop at V = 30 meV: 1.022 meV
tau = 1 ps: least doubling factor 1.404 at Gamma = 8.61 meV
tau = 10 ps: least doubling factor 1.137 at Gamma = 3.62 meV
tau = 100 ps: least doubling factor 1.044 at Gamma = 1.08 meV
doubling factor from Gamma = 48.7 meV, tau = 100 ps: 2.05
reactant diffusivity = 3.0e-07 cm2/s
time to diffuse 1/kappa = 167 ps
time to diffuse across barrier top = 2.57 ps
1/k_SC = 1.62 us
rate factor for a 5 mV local shift = 1.102
```
